\section*{Orbital-shift form of the optimized effective potential equation}

The exchange energy of a Kohn--Sham system is an explicit functional of the orbitals, while the exchange potential is its derivative with respect to the density. The optimized effective potential (OEP) equation links the two. We derive it in a form that contains the occupied orbitals and one auxiliary function for each of them, the orbital shift, and then solve it for a model beryllium atom.

\subsection*{Premises and conventions}

We use Hartree atomic units, with lengths in bohr and energies in hartree. The electrons are nonrelativistic and their spins are collinear. The scalar product is $\langle f|g\rangle=\int f^*g\,d^3r$, and ``c.c.'' stands for the complex conjugate of the whole expression before it on the same side of the equation. The results hold under four premises.

\begin{enumerate}
\item Exchange acts within each spin channel, so we treat one channel and drop the spin label. The density $n$, the exchange energy $E_x$, the potentials and the $N$ occupied orbitals all belong to that channel. The exchange energy of the whole system is the sum over both channels.

\item The occupied orbitals are the $N$ lowest normalized eigenfunctions of a Hamiltonian with a real local potential $v_s$, continuous apart from Coulomb singularities at the nuclei:
\begin{equation}
\hat h_s\varphi_i=\varepsilon_i\varphi_i,\qquad \hat h_s=-\tfrac12\nabla^2+v_s,\qquad n=\sum_{i=1}^N|\varphi_i|^2 .
\label{eq:ks}
\end{equation}
Each occupied level is isolated and nondegenerate, so every empty state lies above every occupied one. The lowest orbital has no node, so $n>0$.

\item The orbitals and the shifts defined below are bounded and continuous. They and their gradients decay fast enough for surface terms at infinity to vanish. The variations $\delta v_s$ are real functions for which first-order perturbation theory holds, and they include all smooth functions of compact support.

\item The exchange energy is the Fock expression evaluated with the Kohn--Sham orbitals (the exact-exchange functional),
\begin{equation}
E_x=-\frac12\sum_{i,j=1}^N\iint\frac{\varphi_i^*(\mathbf r)\varphi_j(\mathbf r)\,\varphi_j^*(\mathbf r')\varphi_i(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r' .
\label{eq:ex}
\end{equation}
We assume that it has a density derivative. This means that there is a real, bounded, continuous function $v_x$ such that, for every variation $\delta v_s$, the first-order changes obey
\begin{equation}
\delta E_x=\int v_x\,\delta n\,d^3r .
\label{eq:def}
\end{equation}
\end{enumerate}

\subsection*{Step 1: varying the orbitals in the exchange energy}

A conjugated orbital occurs twice in each term of Eq.~\eqref{eq:ex}. The two contributions to the variation turn into each other when $i\leftrightarrow j$ and $\mathbf r\leftrightarrow\mathbf r'$ are interchanged, so together they cancel the factor $\tfrac12$. Varying the unconjugated orbitals gives the complex conjugate. Hence
\begin{equation}
\delta E_x=\sum_i\langle\delta\varphi_i|u_i\varphi_i\rangle+\text{c.c.},
\label{eq:dex}
\end{equation}
where sums over $i$ and $j$ run over the occupied orbitals and
\begin{equation}
u_i(\mathbf r)\varphi_i(\mathbf r)\equiv\frac{\delta E_x}{\delta\varphi_i^*(\mathbf r)}
=-\sum_j\varphi_j(\mathbf r)\int\frac{\varphi_j^*(\mathbf r')\varphi_i(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r'
\equiv(\hat K\varphi_i)(\mathbf r).
\label{eq:u}
\end{equation}
This defines the orbital-specific potentials $u_i$ and the Fock operator $\hat K$. A node of $\varphi_i$ can make $u_i$ singular, but the product $u_i\varphi_i$, which is what enters below, stays finite. The kernel of $\hat K$ turns into its complex conjugate when $\mathbf r$ and $\mathbf r'$ are interchanged, so $\hat K$ is Hermitian and the averages
\begin{equation}
\bar u_i=\langle\varphi_i|u_i\varphi_i\rangle=\langle\varphi_i|\hat K\varphi_i\rangle
\end{equation}
are real.

\subsection*{Step 2: the response of the orbitals to the potential}

The variations $\delta\varphi_i$ are tied to one another, because all of them come from the same $\delta v_s$. Keeping the first-order terms of Eq.~\eqref{eq:ks} gives
\begin{equation}
(\hat h_s-\varepsilon_i)\,\delta\varphi_i=-(\delta v_s-\delta\varepsilon_i)\,\varphi_i .
\label{eq:pert}
\end{equation}
The scalar product of the left side with $\varphi_i$ vanishes, so $\delta\varepsilon_i=\langle\varphi_i|\delta v_s\,\varphi_i\rangle$. Normalization makes the real part of $\langle\varphi_i|\delta\varphi_i\rangle$ zero, and we choose the phase of the varied orbital so that the imaginary part is zero too. Neither $n$ nor $E_x$ depends on that phase. Thus
\begin{equation}
\langle\varphi_i|\delta\varphi_i\rangle=0,\qquad \delta n=\sum_i\delta\varphi_i^*\,\varphi_i+\text{c.c.}
\label{eq:dn}
\end{equation}

\subsection*{Step 3: defining the shifts}

Let $v$ be any real, bounded, continuous function, to be tried as the exchange potential. Define the real constants
\begin{equation}
C_i=\bar v_i-\bar u_i,\qquad \bar v_i=\langle\varphi_i|v\,\varphi_i\rangle .
\end{equation}
The orbital shift $\psi_i$ that belongs to $v$ is the solution of
\begin{equation}
(\hat h_s-\varepsilon_i)\,\psi_i=-\bigl[v-u_i-(\bar v_i-\bar u_i)\bigr]\varphi_i,\qquad \langle\varphi_i|\psi_i\rangle=0 .
\label{eq:shift}
\end{equation}
By premise 2, the null space of $\hat h_s-\varepsilon_i$ consists of the multiples of $\varphi_i$, and the operator is invertible on the functions orthogonal to $\varphi_i$. The constant $C_i$ makes the right side orthogonal to $\varphi_i$, so a solution exists. The orthogonality condition removes the freedom to add a multiple of $\varphi_i$, so the solution is unique.

Comparison with Eq.~\eqref{eq:pert} shows what the shift is: $\psi_i$ is the first-order change of $\varphi_i$ under the perturbation $v-\hat K$. The first-order change of the density under that perturbation is
\begin{equation}
S(\mathbf r)=\sum_i\psi_i^*(\mathbf r)\varphi_i(\mathbf r)+\text{c.c.}
\label{eq:S}
\end{equation}
Adding a constant to $v$ adds the same constant to each $\bar v_i$, and so leaves the shifts and $S$ unchanged.

\subsection*{Step 4: the OEP condition}

We now compute by how much the trial function $v$ misses Eq.~\eqref{eq:def}. Equations~\eqref{eq:dex} and \eqref{eq:dn} give the first line of
\begin{equation}
\begin{aligned}
\delta E_x-\int v\,\delta n\,d^3r
&=-\sum_i\langle\delta\varphi_i|(v-u_i)\varphi_i\rangle+\text{c.c.}\\
&=-\sum_i\langle\delta\varphi_i|(v-u_i-C_i)\varphi_i\rangle+\text{c.c.}\\
&=\sum_i\langle\delta\varphi_i|(\hat h_s-\varepsilon_i)\psi_i\rangle+\text{c.c.}\\
&=\sum_i\langle(\hat h_s-\varepsilon_i)\delta\varphi_i|\psi_i\rangle+\text{c.c.}\\
&=-\sum_i\langle(\delta v_s-\delta\varepsilon_i)\varphi_i|\psi_i\rangle+\text{c.c.}
\end{aligned}
\end{equation}
The second line adds terms that vanish because $\delta\varphi_i$ is orthogonal to $\varphi_i$. The third inserts the shift equation~\eqref{eq:shift}. The fourth uses the Hermiticity of $\hat h_s$, with no surface term by premise 3, and the fifth inserts Eq.~\eqref{eq:pert}. In the last line the terms with $\delta\varepsilon_i$ drop out because $\psi_i$ is orthogonal to $\varphi_i$. What remains is
\begin{equation}
\delta E_x-\int v\,\delta n\,d^3r=-\int S\,\delta v_s\,d^3r .
\label{eq:master}
\end{equation}

If $S$ vanishes everywhere, $v$ satisfies Eq.~\eqref{eq:def}. Conversely, if $v$ satisfies Eq.~\eqref{eq:def}, the continuous function $S$ integrates to zero against every smooth function of compact support, and so it vanishes by the fundamental lemma of the calculus of variations. The statement $v=v_x$ is therefore equivalent to the OEP condition
\begin{equation}
\boxed{\;\sum_i\psi_i^*(\mathbf r)\varphi_i(\mathbf r)+\text{c.c.}=0\quad\text{for all }\mathbf r.\;}
\label{eq:oep}
\end{equation}
In words, replacing the local potential $v_x$ by the Fock operator leaves the density unchanged to first order.

The same condition makes the total energy stationary. Let $E$ be the sum of the kinetic energy $T_s$ of the orbitals, the energy in the external potential $v_{\rm ext}$, the Hartree energy and the exchange energy, and vary the potential of one channel. For that channel $T_s=\sum_i\varepsilon_i-\int v_s n\,d^3r$. Since $\sum_i\delta\varepsilon_i=\int n\,\delta v_s\,d^3r$, we have $\delta T_s=-\int v_s\,\delta n\,d^3r$. Write $v_s=v_{\rm ext}+v_H+v$, where $v_H$ is the Hartree potential of both channels together. Then
\begin{equation}
\delta E=\int(v_{\rm ext}+v_H-v_s)\,\delta n\,d^3r+\delta E_x=-\int S\,\delta v_s\,d^3r ,
\end{equation}
so $S=-\delta E/\delta v_s$. The energy is stationary among local potentials when $v_s=v_{\rm ext}+v_H+v_x$. Equation~\eqref{eq:oep} itself does not require this self-consistency: it determines $v_x$ at the density of any $v_s$ that meets the premises.

\subsection*{Step 5: empty states and uniqueness}

To see where the empty states have gone, expand the shift in the eigenfunctions of $\hat h_s$, with sums understood to include the continuum. With the Hermitian matrix $M_{ki}=\langle\varphi_k|(v-\hat K)\varphi_i\rangle$, Eq.~\eqref{eq:shift} gives
\begin{equation}
\psi_i=\sum_{k\ne i}\frac{M_{ki}}{\varepsilon_i-\varepsilon_k}\,\varphi_k .
\end{equation}
Let $i$ and $k$ both be occupied. The product $\varphi_i^*\psi_i$ contributes $\varphi_i^*\varphi_kM_{ki}/(\varepsilon_i-\varepsilon_k)$ to $S$. The product $\psi_k^*\varphi_k$ contributes the same numerator, because $M_{ik}^*=M_{ki}$, with the opposite denominator. Such pairs cancel, and with $a$ running over the empty states
\begin{equation}
S=\sum_i\sum_a\frac{\varphi_i^*\varphi_a\,\langle\varphi_a|(v-\hat K)\varphi_i\rangle}{\varepsilon_i-\varepsilon_a}+\text{c.c.}
\label{eq:sos}
\end{equation}
Setting this to zero gives the OEP equation as an integral equation for $v$. Equations~\eqref{eq:shift} and \eqref{eq:oep} have the same content but contain no empty state: each infinite sum over $a$ has been replaced by one inhomogeneous differential equation.

Equation~\eqref{eq:sos} also settles uniqueness. Let $w$ be the difference of two solutions. Subtract the two equations, so that $\hat K$ drops out, multiply by $w$ and integrate:
\begin{equation}
2\sum_i\sum_a\frac{|\langle\varphi_a|w\,\varphi_i\rangle|^2}{\varepsilon_i-\varepsilon_a}=0 .
\end{equation}
Every denominator is negative, so every numerator vanishes. Multiplication by $w$ then maps the occupied space into itself, and we can diagonalize it there, obtaining orthonormal functions $\tilde\varphi_m$ with $(w-w_m)\tilde\varphi_m=0$ and $N$ numbers $w_m$. Because $\sum_m|\tilde\varphi_m|^2=n>0$, at every point $w$ equals one of these numbers. A continuous function on a connected space that takes finitely many values is constant. Hence $v_x$ is unique up to an additive constant, which we fix by the convention $C_N=0$ for the highest occupied orbital.

\subsection*{Step 6: isolating the potential}

Take the complex conjugate of Eq.~\eqref{eq:shift}, still for an arbitrary trial function $v$, and multiply it by $\varphi_i$:
\begin{equation}
\varphi_i(\hat h_s-\varepsilon_i)\psi_i^*=-|\varphi_i|^2\,(v-u_i^*-C_i).
\label{eq:mult}
\end{equation}
On the left, Eq.~\eqref{eq:ks} in the form $(v_s-\varepsilon_i)\varphi_i=\tfrac12\nabla^2\varphi_i$ eliminates both $v_s$ and $\varepsilon_i$:
\begin{equation}
\begin{aligned}
\varphi_i(\hat h_s-\varepsilon_i)\psi_i^*
&=\tfrac12\psi_i^*\nabla^2\varphi_i-\tfrac12\varphi_i\nabla^2\psi_i^*\\
&=\nabla\cdot(\psi_i^*\nabla\varphi_i)-\tfrac12\nabla^2(\psi_i^*\varphi_i).
\end{aligned}
\label{eq:green}
\end{equation}
The second line follows from the product rule, since the cross terms $\nabla\psi_i^*\cdot\nabla\varphi_i$ of its two parts cancel.

Insert Eq.~\eqref{eq:green} into Eq.~\eqref{eq:mult}, sum over $i$ and add the complex conjugate. The terms with $v$ add up to $-2nv$ and the Laplacians to $-\tfrac12\nabla^2S$. The potentials $u_i$ appear in the combination $u_i+u_i^*$, so $u_i^*$ may be written as $u_i$ in front of the ``c.c.''. Dividing by $2n$ gives an identity valid for every $v$:
\begin{equation}
v-\frac{\nabla^2S}{4n}=\frac1{2n}\sum_i\Bigl\{|\varphi_i|^2(u_i+C_i)-\nabla\cdot(\psi_i^*\nabla\varphi_i)\Bigr\}+\text{c.c.}
\label{eq:ident}
\end{equation}
For $v=v_x$ the function $S$ vanishes, and we obtain the result
\begin{equation}
\boxed{\;v_x=\frac1{2n}\sum_i\Bigl\{|\varphi_i|^2\bigl[u_i+\bar v_i-\bar u_i\bigr]-\nabla\cdot(\psi_i^*\nabla\varphi_i)\Bigr\}+\text{c.c.}\;}
\label{eq:result}
\end{equation}
Here $n$ is the density of one spin channel, and $\bar v_i$ and $\psi_i$ are those of $v_x$ itself, so Eqs.~\eqref{eq:shift} and \eqref{eq:result} are to be solved together.

The converse holds as well. If a function $v$ and its shifts satisfy Eq.~\eqref{eq:result}, then Eq.~\eqref{eq:ident} gives $\nabla^2S=0$ away from the nuclei. Since $S$ is bounded, these isolated points are removable singularities, and $S$ is harmonic in all space. It tends to zero at infinity, so by the maximum principle it vanishes. Equations~\eqref{eq:oep} and \eqref{eq:result} are therefore equivalent.

For real orbitals the complex conjugate cancels the factor $\tfrac12$, and the potential has three parts:
\begin{equation}
v_x=\underbrace{\frac1n\sum_i\varphi_i^2u_i}_{v_{\rm Sl}}
+\underbrace{\frac1n\sum_i\varphi_i^2C_i}_{v_{\rm step}}
+\underbrace{\frac{-1}{n}\sum_i\nabla\cdot(\psi_i\nabla\varphi_i)}_{v_{\rm shift}} .
\label{eq:parts}
\end{equation}
The first is Slater's potential, and the second is the average of the constants $C_i$ with the local weights $\varphi_i^2/n$. By the divergence theorem the third obeys $\int n\,v_{\rm shift}\,d^3r=0$. Leaving it out defines the Krieger--Li--Iafrate model potential.

\subsection*{Step 7: two occupied $s$ orbitals}

For a spherical $1s^22s^2$ atom each channel holds two real orbitals, labelled 1 and 2. Write
\begin{equation}
\varphi_i=\frac{P_i(r)}{\sqrt{4\pi}\,r},\qquad \psi_i=\frac{Q_i(r)}{\sqrt{4\pi}\,r},\qquad \rho=P_1^2+P_2^2=4\pi r^2n .
\end{equation}
On the radial functions $\hat h_s$ acts as $-\tfrac12\,d^2/dr^2+v_s$, and a prime will denote $d/dr$. The angular average of the Coulomb kernel is the reciprocal of the larger radius, so Eq.~\eqref{eq:u} becomes
\begin{equation}
u_iP_i=-\sum_jY_{ij}P_j,\qquad Y_{ij}(r)=\int_0^\infty\frac{P_i(s)P_j(s)}{\max(r,s)}\,ds ,
\label{eq:Y}
\end{equation}
and $E_x=-\tfrac12\sum_{i,j}\int_0^\infty P_iP_jY_{ij}\,dr$.

The OEP condition reads $P_1Q_1+P_2Q_2=0$. As $P_1$ has no node, we may define $f=-Q_2/P_1$, and the condition then expresses both shifts through this one function:
\begin{equation}
Q_1=fP_2,\qquad Q_2=-fP_1 .
\label{eq:Q}
\end{equation}
Multiply the $1s$ shift equation by $P_2$ and the $2s$ shift equation by $P_1$, and subtract. The unknown $v_x$ cancels. On the left we use
\begin{equation}
P_k(\hat h_s-\varepsilon_i)(fP_k)=-\tfrac12(P_k^2f')'+(\varepsilon_k-\varepsilon_i)P_k^2f ,
\end{equation}
which follows from the product rule and the radial equation for $P_k$. On the right we use Eq.~\eqref{eq:Y} and $C_2=0$. The outcome is
\begin{equation}
-\tfrac12(\rho f')'+(\varepsilon_2-\varepsilon_1)(P_2^2-P_1^2)f
=P_1P_2\,(Y_{22}-Y_{11}+C_1)+(P_1^2-P_2^2)\,Y_{12}.
\label{eq:f}
\end{equation}
The two orthogonality conditions reduce to the same requirement, which fixes $C_1$:
\begin{equation}
\int_0^\infty fP_1P_2\,dr=0 .
\label{eq:orth}
\end{equation}

For the potential we need $4\pi r^2\,\nabla\cdot(\psi_i\nabla\varphi_i)=(Q_iP_i'-Q_iP_i/r)'$. The terms with $1/r$ cancel in the sum over $i$ by the OEP condition, so the three parts in Eq.~\eqref{eq:parts} are
\begin{equation}
v_{\rm Sl}=-\frac1\rho\sum_{i,j}P_iP_jY_{ij},\qquad
v_{\rm step}=\frac{C_1P_1^2}{\rho},\qquad
v_{\rm shift}=-\frac{\bigl[f\,(P_2P_1'-P_1P_2')\bigr]'}{\rho}.
\label{eq:radparts}
\end{equation}
Equations~\eqref{eq:f} and \eqref{eq:radparts} are the combinations of the two shift equations with coefficients $(P_2,-P_1)$ and $(P_1,P_2)$. The determinant of these coefficients is $\rho>0$, so the two combinations together imply both shift equations.

\subsection*{Illustration: the $1s$ and $2s$ shifts of a model beryllium atom}

We prescribe the Kohn--Sham potential as a screened Coulomb potential of Hulth\'en form,
\begin{equation}
v_s(r)=-\frac{Z\mu}{e^{\mu r}-1},
\end{equation}
with nuclear charge $Z=4$ and an assumed screening constant $\mu=1$ bohr$^{-1}$. Self-consistency is not imposed, and all numbers below belong to this model. Substitution verifies the radial eigenfunctions
\begin{equation}
\begin{aligned}
P_1&=A_1\,e^{-\kappa_1r}\,(1-e^{-\mu r}),\\
P_2&=A_2\,e^{-\kappa_2r}\,(1-e^{-\mu r})\Bigl(1-\frac{Z+\mu}{Z-\mu}\,e^{-\mu r}\Bigr),
\end{aligned}
\end{equation}
where $\kappa_1=Z-\mu/2$, $\kappa_2=Z/2-\mu$, $\varepsilon_i=-\kappa_i^2/2$, and $A_1$, $A_2$ are positive normalization constants. The levels are $\varepsilon_1=-6.125$ and $\varepsilon_2=-0.500$ hartree.

These functions have no node and one node, so they are the two lowest $s$ states. For angular momentum $l\ge1$ the centrifugal term is at least $1/r^2$, which exceeds $\mu^2/[4\sinh^2(\mu r/2)]$. With this smaller term in its place, the nodeless function $e^{-\kappa_2r}(1-e^{-\mu r})^2$ solves the radial equation with eigenvalue $\varepsilon_2$. By the variational principle all levels with $l\ge1$ lie above $\varepsilon_2$, and premise 2 is met.

Each product $P_iP_j$ is a sum of exponentials. A term $e^{-br}$ contributes $(1-e^{-br})/(br)+E_1(br)$ to $Y_{ij}$, where $E_1(z)=\int_z^\infty e^{-t}\,dt/t$, so all coefficients of Eq.~\eqref{eq:f} are known in closed form. Its homogeneous solutions behave as $1$ and $1/r$ at the origin, and as $e^{-(\kappa_1-\kappa_2)r}$ and $e^{(\kappa_1+\kappa_2)r}$ at large $r$. The second of each pair would make $\psi_1$ unbounded, so we seek a bounded $f$. We map the half-line onto $0<\tau<\pi$ and expand:
\begin{equation}
e^{-\mu r}=\frac12\Bigl[1+\frac{\sinh(2\cos\tau)}{\sinh2}\Bigr],\qquad f=\sum_{k=0}^{L-1}c_k\cos k\tau .
\end{equation}
Imposing Eq.~\eqref{eq:f} at the midpoints of $L=24$ equal intervals in $\tau$ gives a linear system for the $c_k$. Its solution is linear in $C_1$, which Eq.~\eqref{eq:orth} then determines. Radial integrals are done with the midpoint rule in $\tau$ on 80 points.

The solution has $C_1=0.6504$ hartree, and the norms of the shifts are $\|\psi_1\|=0.00826$ and $\|\psi_2\|=0.00790$. Neither shift vanishes; their contributions to the density cancel at every radius. The table lists $r$ in bohr, the radial shifts in bohr$^{-1/2}$ and the potentials in hartree.

\begin{center}
\begin{tabular}{crrrrrr}
\hline
$r$ & $Q_1$ & $Q_2$ & $v_{\rm Sl}$ & $v_{\rm step}$ & $v_{\rm shift}$ & $v_x$\\
\hline
$0.1$ & $-0.00387$ & $-0.01280$ & $-3.8034$ & $0.5961$ & $0.0360$ & $-3.1713$\\
$0.3$ & $-0.00254$ & $-0.01106$ & $-2.7116$ & $0.6178$ & $0.0006$ & $-2.0932$\\
$0.6$ & $0.00022$ & $-0.00122$ & $-1.5554$ & $0.6307$ & $0.0135$ & $-0.9112$\\
$0.9$ & $0.00636$ & $-0.00449$ & $-0.7838$ & $0.2165$ & $0.0033$ & $-0.5640$\\
$1.3$ & $0.00939$ & $-0.00144$ & $-0.6020$ & $0.0150$ & $-0.0262$ & $-0.6132$\\
$2.0$ & $0.00257$ & $-0.00005$ & $-0.4699$ & $0.0002$ & $-0.0012$ & $-0.4708$\\
\hline
\end{tabular}
\end{center}

Two variations of $v_s$ test this potential against its definition, Eq.~\eqref{eq:def}. The first is a uniform scaling. The potential $\lambda^2v_s(\lambda r)$ has the orbitals $\lambda^{3/2}\varphi_i(\lambda r)$, hence the radial density $\lambda\rho(\lambda r)$ and, by Eq.~\eqref{eq:ex}, the exchange energy $\lambda E_x$. Differentiating at $\lambda=1$ gives the virial relation
\begin{equation}
E_x=\int_0^\infty v_x\,(r\rho)'\,dr .
\end{equation}
The Fock integral gives $E_x=-1.5705$ hartree per spin channel. On the right, $v_{\rm Sl}$, $v_{\rm step}$ and $v_{\rm shift}$ contribute $-1.8453$, $0.2724$ and $0.0023$ hartree, which add up to $-1.5705$ hartree.

The second variation is a change of the screening constant, for which Eq.~\eqref{eq:def} requires
\begin{equation}
\frac{dE_x}{d\mu}=\int_0^\infty v_x\,\frac{\partial\rho}{\partial\mu}\,dr .
\end{equation}
A central difference of the Fock integral with step 0.001 bohr$^{-1}$ gives $0.1453$ hartree\,bohr for the left side, and the integral on the right is $0.1453$ hartree\,bohr. The potential built from the two occupied orbitals and their two shifts thus reproduces both derivatives of the exchange energy.